# The work-function extremum of a square lattice of depolarising adatoms: a numerical check

```python
"""
Result under test: for a square lattice of normal dipoles p = p0 + alpha*E,
with p0 and alpha fixed and lattice spacing a = n**(-1/2), the work-function
change dphi = -4 pi k n p is extremal where p = p0/3.
Symbols: n coverage (nm^-2), p0 bare dipole (e nm), alpha polarisability
volume (nm^3), k = e^2/(4 pi eps0) in eV nm, S = sum' 1/(i^2+j^2)^(3/2).
A positive dipole points away from the metal and lowers the work function.
The response of an adatom to its own image is contained in p0 and alpha.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar

k = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
p0, alpha = 0.18, 0.05                                 # e nm, nm^3
clean_work_function = 4.5                              # eV, rough
closest_spacing = 0.52                                 # nm, rough
dipole_height = 0.20                                   # nm, rough
atomic_radius = 0.26                                   # nm, rough
temperature = 300.0                                    # K

# ---- lattice constant S: closed form against explicit sum ----
beta = (mp.zeta(1.5, 0.25) - mp.zeta(1.5, 0.75)) / mp.mpf(4) ** 1.5
S = float(4 * mp.zeta(1.5) * beta)


def normal_sum(z, half=150):
    """Depolarising sum of normal dipoles displaced vertically by z
    (spacing 1), without the site straight below; the continuum
    integral supplies the part outside the summed square."""
    i = np.arange(-half, half + 1.0)
    r2 = i[:, None] ** 2 + i[None, :] ** 2 + z * z
    r2[half, half] = np.inf
    inside = np.sum(r2 ** -1.5 - 3 * z * z * r2 ** -2.5)
    return inside + 4 * np.sqrt(2) / (half + 0.5)


S_direct = normal_sum(0.0)
assert abs(S_direct - S) < 1e-5

# ---- potential step of a discrete dipole sheet ----
i = np.arange(-1000, 1001.0)
z_probe = 1.5
r2 = i[:, None] ** 2 + i[None, :] ** 2 + z_probe ** 2
# average over two lateral positions is unnecessary: ripple decays as
# exp(-2 pi z); finite sheet size and ripple set the tolerance
one_side = np.sum(z_probe * r2 ** -1.5)
assert abs(one_side - 2 * np.pi) < 0.02
del r2

# ---- explicit periodic cell of coupled dipoles (spacing 1) ----
L, M = 20, 15
d = (np.arange(L) + L // 2) % L - L // 2
x = d[:, None] + L * np.arange(-M, M + 1.0)[None, :]
r2 = x[:, None, :, None] ** 2 + x[None, :, None, :] ** 2
r2[0, 0, M, M] = np.inf
table = np.sum(r2 ** -1.5, axis=(2, 3))
table += 4 * np.sqrt(2) / ((M + 0.5) * L ** 3)
site = np.arange(L * L)
ix, iy = site // L, site % L
dx = (ix[:, None] - ix[None, :]) % L
dy = (iy[:, None] - iy[None, :]) % L
W = table[dx, dy]
identity = np.eye(L * L)


def cell_dipole(n, coupling=W):
    matrix = identity + alpha * n ** 1.5 * coupling
    return np.linalg.solve(matrix, p0 * np.ones(L * L)).mean()


def cell_dphi(n):
    return -4 * np.pi * k * n * cell_dipole(n)


search = minimize_scalar(cell_dphi, bounds=(0.3, 3.7), method="bounded",
                         options={"xatol": 1e-7})
n_num = search.x
ratio_num = cell_dipole(n_num) / p0

# ---- derived formulas ----
n_m = (2 / (alpha * S)) ** (2 / 3)
a_m = (alpha * S / 2) ** (1 / 3)
dphi_m = -4 * np.pi / 3 * k * p0 * n_m
assert abs(ratio_num - 1 / 3) < 1e-4
assert abs(n_num / n_m - 1) < 1e-4
assert abs(n_num ** -0.5 / a_m - 1) < 1e-4
assert abs(search.fun / dphi_m - 1) < 1e-4
assert n_m < closest_spacing ** -2          # extremum can be reached


def topping_dphi(n):
    return -4 * np.pi * k * p0 * n / (1 + alpha * S * n ** 1.5)


below = [cell_dphi(u * n_m) for u in np.linspace(0.02, 1, 15)]
above = [cell_dphi(u * n_m) for u in np.linspace(1, 1.4, 10)]
assert np.all(np.diff(below) < 0) and np.all(np.diff(above) > 0)
for n in (0.5, 1.0, 2.0, 3.5):
    assert abs(cell_dphi(n) / topping_dphi(n) - 1) < 1e-4

# ---- stability of normal patterns ----
softest = np.linalg.eigvalsh(W)[0]
checker = (-1.0) ** (ix + iy)
assert np.allclose(W @ checker, softest * checker, atol=1e-3)
normal_load = -softest * alpha * n_m ** 1.5
assert normal_load < 1


# ---- in-plane patterns: dipoles along x, rows with factor sign**j ----
def in_plane_sum(z, sign):
    i = np.arange(-4000, 4001.0)[:, None]
    j = np.arange(-30, 31)[None, :]
    r2 = i ** 2 + j ** 2 + z * z
    r2[4000, 30] = np.inf
    weight = np.where(j % 2 == 0, 1.0, sign)
    return np.sum(weight * (3 * i ** 2 * r2 ** -2.5 - r2 ** -1.5))


uniform_sum = in_plane_sum(0.0, 1.0)
stripe_sum = in_plane_sum(0.0, -1.0)
assert abs(uniform_sum - S / 2) < 1e-4
uniform_load = alpha * uniform_sum * n_num ** 1.5
stripe_load = alpha * stripe_sum * n_num ** 1.5
assert abs(uniform_load - 1) < 3e-4
assert stripe_load > 1


# ---- neighbour images in the metal ----
def image_coupling(n):
    z = 2 * dipole_height * np.sqrt(n)
    return n ** 1.5 * (S_direct + normal_sum(z))


def image_dphi(n):
    return -4 * np.pi * k * n * p0 / (1 + alpha * image_coupling(n))


image_search = minimize_scalar(image_dphi, bounds=(0.3, 3.7),
                               method="bounded", options={"xatol": 1e-7})
n_i = image_search.x
assert 0.4 < n_i < 3.6
ratio_i = 1 / (1 + alpha * image_coupling(n_i))
h = 1e-3
exponent = (np.log(image_coupling(n_i * np.exp(h)))
            - np.log(image_coupling(n_i * np.exp(-h)))) / (2 * h)
assert abs(ratio_i - (exponent - 1) / exponent) < 1e-4

# image factor 2 (vanishing height) moves the coverage, not the fraction
double = minimize_scalar(
    lambda n: -n * np.linalg.solve(identity + 2 * alpha * n ** 1.5 * W,
                                   np.ones(L * L)).mean(),
    bounds=(0.3, 3.0), method="bounded", options={"xatol": 1e-7})
ratio_double = -double.fun / double.x
assert abs(ratio_double - 1 / 3) < 1e-4

z_i = 2 * dipole_height * np.sqrt(n_i)
loads_i = [alpha * n_i ** 1.5 * (in_plane_sum(0.0, s) - in_plane_sum(z_i, s))
           for s in (1.0, -1.0)]
assert max(loads_i) < 1

# ---- positional disorder: rms 5 % of the spacing per coordinate ----
rng = np.random.default_rng(7)
scatter = 0.05
D0 = np.stack([d[dx], d[dy]], axis=-1).astype(float)
r_old = np.hypot(D0[..., 0], D0[..., 1])
np.fill_diagonal(r_old, np.inf)
disordered = []
for sample in range(12):
    u = scatter * rng.standard_normal((L * L, 2))
    D = D0 + u[:, None, :] - u[None, :, :]
    r_new = np.hypot(D[..., 0], D[..., 1])
    np.fill_diagonal(r_new, np.inf)
    W_dis = W + r_new ** -3 - r_old ** -3
    W_dis = (W_dis + W_dis.T) / 2
    assert 1 + alpha * n_m ** 1.5 * np.linalg.eigvalsh(W_dis)[0] > 0
    disordered.append(-4 * np.pi * k * n_m * cell_dipole(n_m, W_dis))
dphi_dis = np.mean(disordered)

# ---- field and thermal scales at the extremum ----
field = k * S * (p0 / 3) / a_m ** 3                    # V/nm
assert abs(field / (k * (p0 - cell_dipole(n_num)) / alpha) - 1) < 1e-3
repulsion = k * (p0 / 3) ** 2 / a_m ** 3               # eV
kT = const.k * temperature / const.e                   # eV

print(f"Coulomb constant k = {k:.5f} eV nm")
print(f"bare dipole p0 = {p0:.2f} e nm")
print(f"polarisability volume alpha = {alpha:.3f} nm^3")
print(f"clean work function (rough) = {clean_work_function:.1f} eV")
print(f"closest adatom spacing (rough) = {closest_spacing:.2f} nm")
print(f"densest square coverage = {closest_spacing**-2:.2f} nm^-2")
print(f"S closed form = {S:.5f}, explicit sum = {S_direct:.5f}")
print(f"potential step, one side / (n p) = {one_side:.4f}")
print(f"2 pi for comparison = {2*np.pi:.4f}")
print("-- extremum --")
print(f"coverage: formula {n_m:.4f}, search {n_num:.4f} nm^-2")
print(f"coverage in other unit = {n_m*1e14:.3e} cm^-2")
print(f"spacing a_m = {a_m:.4f} nm")
print(f"p/p0 from search = {ratio_num:.5f}")
print(f"dipole at extremum = {p0/3:.3f} e nm")
print(f"dphi: formula {dphi_m:.4f}, search {search.fun:.4f} eV")
print(f"undepolarised dphi there = {-4*np.pi*k*n_m*p0:.3f} eV")
print(f"remaining work function = {clean_work_function+dphi_m:.2f} eV")
print("-- table: n (nm^-2), p/p0, dphi (eV), from the cell --")
for n in (0.5, 1.0, 2.0, n_m, 3.5):
    print(f"{n:.3f}  {cell_dipole(n)/p0:.4f}  {cell_dphi(n):.3f}")
print("-- stability (1 = catastrophe) --")
print(f"checkerboard normal sum = {softest:.4f}")
print(f"checkerboard load at extremum = {normal_load:.3f}")
print(f"in-plane sums: uniform {uniform_sum:.4f}, stripe {stripe_sum:.4f}")
print(f"uniform in-plane load, free sheet = {uniform_load:.4f}")
print(f"striped in-plane load, free sheet = {stripe_load:.3f}")
print("-- neighbour images --")
print(f"dipole height (rough) = {dipole_height:.2f} nm")
print(f"coverage at extremum = {n_i:.3f} nm^-2")
print(f"dphi at extremum = {image_search.fun:.3f} eV")
print(f"local exponent s = {exponent:.4f}")
print(f"p/p0 = {ratio_i:.4f}, (s-1)/s = {(exponent-1)/exponent:.4f}")
print(f"in-plane loads: uniform {loads_i[0]:.3f}, stripe {loads_i[1]:.3f}")
print(f"zero height: n = {double.x:.3f} nm^-2, p/p0 = {ratio_double:.5f}")
print("-- other neglected effects at the basic extremum --")
print(f"depolarising field = {field:.3f} V/nm")
print(f"atomic radius (rough) = {atomic_radius:.2f} nm")
print(f"field energy across radius = {field*atomic_radius:.2f} eV")
print(f"neighbour repulsion p^2/a^3 = {repulsion*1e3:.1f} meV")
print(f"kT at {temperature:.0f} K = {kT*1e3:.1f} meV")
print(f"displacement per coordinate = {scatter*100:.0f} % of spacing")
print(f"dphi with displacements = {dphi_dis:.3f} eV")
print(f"relative change = {100*(dphi_dis/dphi_m-1):.2f} %")
print("every check passed")
```

Running it gives:

```
Coulomb constant k = 1.43996 eV nm
bare dipole p0 = 0.18 e nm
polarisability volume alpha = 0.050 nm^3
clean work function (rough) = 4.5 eV
closest adatom spacing (rough) = 0.52 nm
densest square coverage = 3.70 nm^-2
S closed form = 9.03362, explicit sum = 9.03362
potential step, one side / (n p) = 6.2768
2 pi for comparison = 6.2832
-- extremum --
coverage: formula 2.6965, search 2.6965 nm^-2
coverage in other unit = 2.696e+14 cm^-2
spacing a_m = 0.6090 nm
p/p0 from search = 0.33333
dipole at extremum = 0.060 e nm
dphi: formula -2.9276, search -2.9276 eV
undepolarised dphi there = -8.783 eV
remaining work function = 1.57 eV
-- table: n (nm^-2), p/p0, dphi (eV), from the cell --
0.500  0.8623  -1.404
1.000  0.6889  -2.244
2.000  0.4391  -2.860
2.696  0.3333  -2.928
3.500  0.2527  -2.881
-- stability (1 = catastrophe) --
checkerboard normal sum = -2.6459
checkerboard load at extremum = 0.586
in-plane sums: uniform 4.5168, stripe 5.0989
uniform in-plane load, free sheet = 1.0000
striped in-plane load, free sheet = 1.129
-- neighbour images --
dipole height (rough) = 0.20 nm
coverage at extremum = 3.206 nm^-2
dphi at extremum = -2.310 eV
local exponent s = 1.2840
p/p0 = 0.2212, (s-1)/s = 0.2212
in-plane loads: uniform 0.832, stripe 0.964
zero height: n = 1.699 nm^-2, p/p0 = 0.33333
-- other neglected effects at the basic extremum --
depolarising field = 3.456 V/nm
atomic radius (rough) = 0.26 nm
field energy across radius = 0.90 eV
neighbour repulsion p^2/a^3 = 23.0 meV
kT at 300 K = 25.9 meV
displacement per coordinate = 5 % of spacing
dphi with displacements = -2.908 eV
relative change = -0.67 %
every check passed
```
